\section*{Development noise in an exponential rate gradient: the white-noise assumption}

\textbf{Model and conventions.} A developer front moves along a straight path, independently of neighbouring paths. Depth $x$ is measured from the starting surface, towards lower rate. The local rate is
\begin{equation}
R(x)\,e^{\eta(x)},\qquad R(x)=R_0e^{-x/a},\qquad \langle\eta\rangle=0 .
\end{equation}
The log-rate noise $\eta$ is frozen in the resist: it depends on position, not on time. Variances are taken over an ensemble of paths at one fixed development time, to leading order in the amplitude of $\eta$. To first order in $\eta$ the mean depth equals the noise-free depth $x$.

\textbf{Result under examination.} If $\langle\eta(x)\eta(x')\rangle=S\,\delta(x-x')$, the front variance is
\begin{equation}
V_0(x)=\frac{Sa}{2}\left(1-e^{-2x/a}\right),
\end{equation}
which saturates at $Sa/2$. The assumption examined is the delta function, i.e.\ zero correlation length along the path.

\subsection*{1. Where the assumption enters}

Let the noisy front stand at $x+\delta$ when the noise-free front stands at $x$. Equal development times require
\begin{equation}
\int_0^{x+\delta}\frac{e^{-\eta(x')}}{R(x')}\,dx'=\int_0^{x}\frac{dx'}{R(x')} .
\end{equation}
To first order in $\eta$ this reads $\delta/R(x)=\int_0^x\eta(x')/R(x')\,dx'$. Since $R(x)/R(x')=e^{-(x-x')/a}$,
\begin{equation}
\delta=\int_0^x e^{-(x-x')/a}\,\eta(x')\,dx' .
\end{equation}
$R_0$ has cancelled. The front forgets noise met more than a few $a$ behind it, because the weight decays exponentially.

No correlation property has been used so far. It enters when $\delta$ is squared and averaged. For a stationary covariance $C(x-x')$, with distances $u,v$ measured back from the front,
\begin{equation}
V(x)=\int_0^x\!\!\int_0^x e^{-(u+v)/a}\,C(u-v)\,du\,dv .
\end{equation}
Setting $C(s)=S\delta(s)$ leaves $S\int_0^x e^{-2u/a}du=V_0(x)$. The delta function thus gives both members of every correlated pair the same weight.

\subsection*{2. First correction for a finite correlation length}

Keep the integrated strength $S$ fixed and give the covariance a width $\xi$:
\begin{equation}
C(s)=\frac{S}{\xi}\,g\!\left(\frac{s}{\xi}\right),\qquad \int_{-\infty}^{\infty}g(p)\,dp=1 ,
\end{equation}
with $g$ even and $\int p^2|g(p)|\,dp$ finite. The order of steps is: linearise in $\eta$ at fixed $\xi$, then expand in $\xi$.

Let $s=|u-v|$ and let $w$ be the smaller of $u,v$. Then $u+v=2w+s$, and $w$ runs from $0$ to $x-s$. The two orderings of $u,v$ give a factor 2:
\begin{equation}
V(x)=2\int_0^x C(s)\,e^{-s/a}\int_0^{x-s}e^{-2w/a}\,dw\,ds .
\end{equation}
The inner integral is elementary, so
\begin{equation}
V(x)=a\int_0^x C(s)\left[e^{-s/a}-e^{-2x/a}e^{s/a}\right]ds .
\end{equation}

Expand the bracket to first order in $s/a$ and extend the upper limit to infinity. At fixed $x>0$ both steps cost terms of order $\xi^2$:
\begin{itemize}
\item the Taylor remainders are bounded by a constant times $s^2$ on $0\le s\le x$;
\item the added tails obey $\int_x^\infty|C|\,ds\le x^{-2}\int_0^\infty s^2|C|\,ds$ and $\int_x^\infty s|C|\,ds\le x^{-1}\int_0^\infty s^2|C|\,ds$;
\item $\int_0^\infty s^2|C|\,ds$ is proportional to $\xi^2$.
\end{itemize}
Define the length
\begin{equation}
\ell=\frac{2}{S}\int_0^\infty s\,C(s)\,ds .
\end{equation}
With $\int_0^\infty C\,ds=S/2$ the result is
\begin{equation}
V(x)=V_0(x)-\frac{S\ell}{2}\left(1+e^{-2x/a}\right)+O(\xi^2),
\end{equation}
or, relative to the white-noise variance,
\begin{equation}
\frac{V-V_0}{V_0}=-\frac{\ell}{a}\coth\frac{x}{a}+O(\xi^2).
\end{equation}

\textbf{Reading the correction.}
\begin{itemize}
\item For $C\ge0$ the length $\ell$ is positive, so the variance falls at fixed $S$.
\item The part $-\frac{1}{2}S\ell(1-e^{-2x/a})$ comes from the factor $e^{-s/a}$: the member of a pair farther from the front counts less.
\item The part $-S\ell e^{-2x/a}$ comes from the limit $x-s$: the starting surface cuts off pairs. It dies out with depth.
\item In saturation the relative correction is $-\ell/a$. A steeper rate gradient (smaller $a$) makes it larger.
\end{itemize}

\subsection*{3. A covariance that can be integrated in full}

Take $C(s)=(S/2\xi)\,e^{-|s|/\xi}$, for which $\ell=\xi$. With $r=\xi/a\neq1$ and $X=x/a$,
\begin{equation}
\frac{2V}{Sa}=\frac{1-e^{-X/r-X}}{1+r}-e^{-2X}\,\frac{1-e^{-X/r+X}}{1-r} .
\end{equation}
For $X\to\infty$ and $r<1$ this becomes
\begin{equation}
\frac{2V_\infty}{Sa}=\frac{1}{1+r}=1-r+\frac{r^2}{1+r} .
\end{equation}
The first-order formula therefore overstates the saturated reduction by $r^2/(1+r)$.

\subsection*{4. Size in a high-contrast EUV resist}

The model resist has $a=2$ nm. Assumed noise parameters: $\xi=0.4$ nm and $S=0.02$ nm, with the exponential covariance. The point variance of the log rate is then $C(0)=S/(2\xi)=0.025$, and $r=0.20$.

\begin{center}
\begin{tabular}{cccc}
\hline
$x$ (nm) & $2V_0/(Sa)$ & reduction, first order (\%) & reduction, full (\%)\\
\hline
2 & 0.865 & 26.3 & 23.1\\
4 & 0.982 & 20.7 & 17.4\\
8 & 1.000 & 20.0 & 16.7\\
\hline
\end{tabular}
\end{center}

Both reductions are relative to $V_0$ at the same depth. In saturation the first-order reduction is 20.0\% and the full one is 16.7\%. The saturated rms front displacement drops from 0.141 nm for white noise to 0.129 nm.

\textbf{Dependence on the shape of $C$.} At first order the shape enters through $\ell$ alone. Replace the exponential by a Gaussian of standard deviation $\lambda$ and the same $S$. Then $\ell=\lambda\sqrt{2/\pi}$, and completing the square gives
\begin{equation}
\frac{2V_\infty}{Sa}=\exp\!\left(\frac{\lambda^2}{2a^2}\right)\mathrm{erfc}\!\left(\frac{\lambda}{\sqrt2\,a}\right).
\end{equation}
For the same $\ell=0.4$ nm the full saturated reduction is 17.2\%, against 16.7\% for the exponential. The difference is of second order in $\ell/a$.

\textbf{What is held fixed.} The reduction refers to fixed $S$. If the point variance $\sigma^2=C(0)$ is fixed instead, the exponential covariance has $S=2\sigma^2\xi$ and
\begin{equation}
V_\infty=\sigma^2\,\frac{a^2\xi}{a+\xi},
\end{equation}
which rises with $\xi$ towards $\sigma^2a^2$. A longer correlation length then increases the front variance, while the white-noise formula, $\sigma^2a\xi$, overestimates it by the factor $1+\xi/a=1.20$.